# Capillary Stability of a Silicide Ridge with Pinned Contact Lines: a numerical check

```python
# Result under test: a circular-segment ridge with contact lines pinned at
# x = -a and x = +a has capillary pressure p = gamma*kappa obeying
#   dp/dA = gamma cos(t) sin(t)^3 / [2 a^3 (sin(t) - t cos(t))],
# t = contact angle, A = cross-sectional area, gamma = surface energy.
# Positive dp/dA (t < 90 degrees) means small long-wave disturbances decay.
# q = axial wavenumber times surface radius R. Tests use a = 1 or R = 1.
import numpy as np
from scipy import constants as sc
from scipy import integrate, linalg, optimize

pi = np.pi
rad = np.deg2rad


def segment_area(t):
    return (t - np.sin(t)*np.cos(t))/np.sin(t)**2


def curvature_slope(t):
    return np.cos(t)*np.sin(t)**3/(2*(np.sin(t) - t*np.cos(t)))


def area_by_quadrature(t):
    f = lambda s: (np.cos(s) - np.cos(t))*np.cos(s)/np.sin(t)**2
    return integrate.quad(f, -t, t, epsabs=1e-13, epsrel=1e-13)[0]


def close(x, y, rel):
    return abs(x - y) <= rel*abs(y)


# Geometry, pressure as energy derivative, and pressure slope
d = 1e-4
for deg in (20, 60, 85, 95, 130):
    t = rad(deg)
    assert close(area_by_quadrature(t), segment_area(t), 1e-9)
    dA = area_by_quadrature(t + d) - area_by_quadrature(t - d)
    dk = np.sin(t + d) - np.sin(t - d)
    dL = 2*(t + d)/np.sin(t + d) - 2*(t - d)/np.sin(t - d)
    assert dA > 0
    assert close(dk/dA, curvature_slope(t), 1e-5)
    assert close(dL/dA, np.sin(t), 1e-5)
    # Free contact lines: fixed angle, changing radius
    shape = area_by_quadrature(t)*np.sin(t)**2
    free = (1/(1 + d) - 1/(1 - d))/(shape*((1 + d)**2 - (1 - d)**2))
    assert free < 0 and close(free, -1/(2*shape), 1e-5)
assert close(curvature_slope(0.01), 1.5, 1e-3)

# Surface energy of a slowly modulated ridge at fixed volume (a = 1)
gx, gw = np.polynomial.legendre.leggauss(60)
nz = 64
z = 2*pi*np.arange(nz)/nz


def modulated_excess(t0, eps, k):
    A0 = segment_area(t0)
    tz = np.array([optimize.brentq(
        lambda t: segment_area(t) - A0*(1 + eps*np.cos(v)),
        0.05, 3.0, xtol=1e-14) for v in z])
    modes = np.fft.fftfreq(nz, 1/nz)
    dtz = k*np.fft.ifft(1j*modes*np.fft.fft(tz)).real
    T, S = tz[:, None], gx[None, :]
    X = lambda t: np.sin(t*S)/np.sin(t)
    Y = lambda t: (np.cos(t*S) - np.cos(t))/np.sin(t)
    xs = T*np.cos(T*S)/np.sin(T)
    ys = -T*np.sin(T*S)/np.sin(T)
    xt = (X(T + 1e-5) - X(T - 1e-5))/2e-5
    yt = (Y(T + 1e-5) - Y(T - 1e-5))/2e-5
    el = np.sqrt(xs**2 + ys**2 + (dtz[:, None]*(xs*yt - ys*xt))**2)
    return np.mean(el @ gw) - 2*t0/np.sin(t0)


for deg in (60, 120):
    t = rad(deg)
    expected = 0.25*curvature_slope(t)*(0.02*segment_area(t))**2
    assert close(modulated_excess(t, 0.02, 0.05), expected, 0.02)

# Stiffness at finite wavelength from the full surface area (R = 1)
for deg, q in ((60, 0.5), (120, 0.2), (120, 1.0)):
    t, eps = rad(deg), 0.01
    s, zz, b = t*gx[None, :], z[:, None], pi/(2*t)
    r = 1 + eps*np.cos(b*s)*np.cos(zz)
    rs = -eps*b*np.sin(b*s)*np.cos(zz)
    rz = -eps*q*np.cos(b*s)*np.sin(zz)
    el = np.sqrt(r**2 + rs**2 + (r*rz)**2) - r**2/2 - 0.5
    excess = np.mean(el @ (t*gw))
    assert close(excess, 0.25*eps**2*t*(b**2 - 1 + q**2), 0.01)


# Finite elements on the arc, R = 1
def arc_matrices(t, n=160):
    h = 2*t/n
    off = np.eye(n + 1, k=1) + np.eye(n + 1, k=-1)
    K = (2*np.eye(n + 1) - off)/h
    M = h*(4*np.eye(n + 1) + off)/6
    K[0, 0] = K[-1, -1] = 1/h
    M[0, 0] = M[-1, -1] = h/3
    return K, M


inner = slice(1, -1)


def growth_rate(t, q):
    # Largest growth rate in units B/R^4; no flux through contact lines
    K, M = arc_matrices(t)
    H = (K + (q*q - 1)*M)[inner, inner]
    G = M[inner] @ linalg.solve(K + q*q*M, M[:, inner])
    C = linalg.cholesky((G + G.T)/2, lower=True)
    S = C.T @ linalg.solve(H, C)
    w = linalg.eigvalsh((S + S.T)/2)
    return -1/w[0] if w[0] < -1e-3 else -1/w[-1]


def long_wave_rate(t, q):
    return -q*q*t*np.cos(t)/(np.sin(t) - t*np.cos(t))


for deg in (40, 70, 110, 130):
    t = rad(deg)
    assert close(growth_rate(t, 0.02), long_wave_rate(t, 0.02), 0.01)
for q in (0.02, 0.2, 1.0, 3.0):
    assert growth_rate(rad(85), q) < 0
    assert growth_rate(rad(90), max(q, 0.1)) < 0
assert growth_rate(rad(95), 0.1) > 0 > growth_rate(rad(95), 0.5)


def cutoff(t):
    return np.sqrt(1 - (pi/(2*t))**2)


for deg in (100, 120, 150):
    t = rad(deg)
    K, M = arc_matrices(t)
    low = linalg.eigh((K - M)[inner, inner], M[inner, inner],
                      eigvals_only=True)[0]
    assert close(np.sqrt(-low), cutoff(t), 1e-3)

for t, q in ((1.2, 0.6), (2.1, 0.3), (1.2, 1.5)):
    K, M = arc_matrices(t)
    load = M[inner].sum(axis=1)
    u = linalg.solve((K + (q*q - 1)*M)[inner, inner], load)
    m = np.sqrt(1 - q*q + 0j)
    formula = (m**3/(2*(np.tan(m*t) - m*t))).real
    assert close(1/(load @ u), formula, 2e-3)

# Worked example: NiSi line; rough material values, assumed diffusivity
width, thin, thick = 60.0, 15.0, 30.0       # nm
gamma = 1.0                                 # J/m2
celsius = 600.0
diff_cm2 = 1e-10                            # cm2/s
layer, volume = 0.3, 0.024                  # nm, nm3
a = width/2
temp = celsius + sc.zero_Celsius
kT = sc.k*temp
B = diff_cm2*1e-4*layer*1e-9*gamma*volume*1e-27/kT*1e36   # nm4/s
wave = 1000.0


def angle_for(area):
    return optimize.brentq(lambda t: segment_area(t) - area/a**2,
                           0.01, 3.1)


def pressure(area):
    return 1000*gamma*np.sin(angle_for(area))/a      # MPa


print("Line width: %.0f nm; temperature: %.0f C" % (width, celsius))
print("Surface energy (rough): %.2f J/m2" % gamma)
print("Surface diffusivity (assumed): %.1e cm2/s" % diff_cm2)
print("Surface layer thickness (rough): %.2f nm" % layer)
print("Volume per NiSi unit (rough): %.3f nm3" % volume)
print("Surface-diffusion coefficient B: %.3e nm4/s" % B)
h_limit = area_by_quadrature(pi/2)*a**2/width
assert close(h_limit, pi*width/8, 1e-9)
print("Limiting mean thickness: %.2f nm" % h_limit)
for h in (thin, thick):
    area = width*h
    t = angle_for(area)
    R = a/np.sin(t)
    slope = 1000*gamma*curvature_slope(t)/a**3
    plo, p0, phi = [pressure(area*c) for c in (0.9, 1.0, 1.1)]
    assert (phi > p0 > plo) if h < h_limit else (phi < p0 < plo)
    print("Mean thickness %.0f nm: area %.0f nm2" % (h, area))
    print("  contact angle: %.2f degrees" % np.degrees(t))
    print("  surface radius: %.2f nm" % R)
    print("  crest height: %.2f nm" % (a*np.tan(t/2)))
    print("  pressure: %.3f MPa" % p0)
    print("  pressure slope dp/dA: %.5f MPa/nm2" % slope)
    print("  pressure at 90%% area: %.3f MPa" % plo)
    print("  pressure at 110%% area: %.3f MPa" % phi)
    if h < h_limit:
        q = 2*pi*R/wave
        full, lead = growth_rate(t, q), long_wave_rate(t, q)
        print("  test wavelength: %.0f nm" % wave)
        print("  decay time, full: %.0f s" % (-R**4/(B*full)))
        print("  decay time, long-wave: %.0f s" % (-R**4/(B*lead)))
    else:
        qc = cutoff(t)
        qs = np.linspace(0.1*qc, 0.98*qc, 60)
        rates = np.array([growth_rate(t, q) for q in qs])
        j = rates.argmax()
        assert 0 < j < len(qs) - 1 and rates[j] > 0
        print("  cutoff wavelength: %.0f nm" % (2*pi*R/qc))
        print("  fastest wavelength on coarse scan: %.0f nm" % (2*pi*R/qs[j]))
        print("  fastest growth time: %.0f s" % (R**4/(B*rates[j])))

# Neglected effects for the thinner line
area = width*thin
t0 = angle_for(area)
R = a/np.sin(t0)
base_slope = curvature_slope(t0)


def wulff(e, t):
    # Cross-section for surface energy proportional to 1 + e cos(4 angle)
    g = lambda s: 1 + e*np.cos(4*s)
    dg = lambda s: -4*e*np.sin(4*s)
    x = g(t)*np.sin(t) + dg(t)*np.cos(t)
    y = lambda s: g(s)*np.cos(s) - dg(s)*np.sin(s)
    f = lambda s: (y(s) - y(t))*(1 - 15*e*np.cos(4*s))*np.cos(s)
    return 2*integrate.quad(f, 0, t)[0]/x**2, x


def wulff_slope(e, t):
    hi, lo = wulff(e, t + 1e-4), wulff(e, t - 1e-4)
    return (hi[1] - lo[1])/(hi[0] - lo[0])


print("Neglected effects, %.0f nm mean thickness:" % thin)
for e in (-0.03, 0.03):
    assert wulff_slope(e, rad(85)) > 0 > wulff_slope(e, rad(95))
    te = optimize.brentq(lambda t: wulff(e, t)[0] - area/a**2, 0.2, 2.5)
    ratio = wulff_slope(e, te)/base_slope
    hc = wulff(e, pi/2)[0]*a**2/width
    print("  fourfold anisotropy %+.2f:" % e)
    print("    dp/dA relative to isotropic: %.3f" % ratio)
    print("    limiting mean thickness: %.2f nm" % hc)

interface_ratio = 0.5


def lens(t):
    top = np.arcsin(interface_ratio*np.sin(t))
    return segment_area(top) + segment_area(t), np.sin(t)


for deg, sign in ((85, 1), (95, -1)):
    hi, lo = lens(rad(deg) + d), lens(rad(deg) - d)
    assert sign*(hi[1] - lo[1])/(hi[0] - lo[0]) > 0
print("  interface/surface energy (rough): %.2f" % interface_ratio)
print("  limit with mobile interface: %.2f nm"
      % (lens(pi/2)[0]*a**2/width))

stress, modulus = 0.5, 150.0                # GPa, rough
elastic = 1000*stress**2/(2*modulus)        # MPa
restoring = area*1000*gamma*base_slope/a**3
print("  stress, modulus (rough): %.1f, %.0f GPa" % (stress, modulus))
print("  elastic energy density: %.3f MPa" % elastic)
print("  restoring scale A dp/dA: %.3f MPa" % restoring)
print("  elastic/restoring ratio: %.3f" % (elastic/restoring))

# Linear equilibrium groove at an isolated transverse grain boundary
# (small-slope theory, which overstates the depth at this tilt)
grain_ratio = 0.4
tilt = np.arcsin(grain_ratio/2)
K, M = arc_matrices(t0, 240)
lam, vec = linalg.eigh((K - M)[inner, inner], M[inner, inner])
load = M[inner].sum(axis=1)
center = len(load)//2
groove = R*np.tan(tilt)*np.sum(vec[center]*(vec.T @ load)/np.sqrt(lam))
odd = np.arange(1, 4001, 2)
signs = (-1.0)**((odd - 1)//2)
series = R*np.tan(tilt)*np.sum(
    4*signs/(odd*pi)/np.sqrt((odd*pi/(2*t0))**2 - 1))
assert close(groove, series, 5e-3)
print("  grain-boundary/surface energy (rough): %.2f" % grain_ratio)
print("  groove surface tilt: %.2f degrees" % np.degrees(tilt))
print("  groove depth at crest, linear theory: %.2f nm" % series)
print("  groove depth/crest height, linear theory: %.3f" % (series/(a*np.tan(t0/2))))
print("  thermal roughness scale: %.3f nm" % (1e9*np.sqrt(kT/gamma)))
print("finished without a failed check")
```

Running it gives:

```
Line width: 60 nm; temperature: 600 C
Surface energy (rough): 1.00 J/m2
Surface diffusivity (assumed): 1.0e-10 cm2/s
Surface layer thickness (rough): 0.30 nm
Volume per NiSi unit (rough): 0.024 nm3
Surface-diffusion coefficient B: 5.973e+03 nm4/s
Limiting mean thickness: 23.56 nm
Mean thickness 15 nm: area 900 nm2
  contact angle: 69.10 degrees
  surface radius: 32.11 nm
  crest height: 20.66 nm
  pressure: 31.140 MPa
  pressure slope dp/dA: 0.01069 MPa/nm2
  pressure at 90% area: 30.024 MPa
  pressure at 110% area: 31.967 MPa
  test wavelength: 1000 nm
  decay time, full: 4847 s
  decay time, long-wave: 5123 s
Mean thickness 30 nm: area 1800 nm2
  contact angle: 100.51 degrees
  surface radius: 30.51 nm
  crest height: 36.08 nm
  pressure: 32.774 MPa
  pressure slope dp/dA: -0.00246 MPa/nm2
  pressure at 90% area: 33.149 MPa
  pressure at 110% area: 32.283 MPa
  cutoff wavelength: 431 nm
  fastest wavelength on coarse scan: 605 nm
  fastest growth time: 12046 s
Neglected effects, 15 nm mean thickness:
  fourfold anisotropy -0.03:
    dp/dA relative to isotropic: 0.639
    limiting mean thickness: 24.87 nm
  fourfold anisotropy +0.03:
    dp/dA relative to isotropic: 1.625
    limiting mean thickness: 22.06 nm
  interface/surface energy (rough): 0.50
  limit with mobile interface: 29.00 nm
  stress, modulus (rough): 0.5, 150 GPa
  elastic energy density: 0.833 MPa
  restoring scale A dp/dA: 9.619 MPa
  elastic/restoring ratio: 0.087
  grain-boundary/surface energy (rough): 0.40
  groove surface tilt: 11.54 degrees
  groove depth at crest, linear theory: 9.44 nm
  groove depth/crest height, linear theory: 0.457
  thermal roughness scale: 0.110 nm
finished without a failed check
```
